# Tunnel conductance in a weak electromagnetic environment: solution key

## Problem

A tunnel junction of capacitance $C$ is connected through leads of resistance $R$ to an ideal dc source of voltage $V>0$. The temperature is zero. Derive the change $\delta G=G-G_T$ of the differential conductance $G=dI/dV$ to first order in $\mathrm{Re}\,Z_t/R_K$, where $G_T$ is the conductance without an environment and $R_K=h/e^2$. Evaluate it for the $RC$ environment and for a junction with aluminium electrodes.

**Premises and conventions**

1. $e>0$ is the elementary charge. Impedances refer to the time factor $e^{i\omega t}$.
2. Both electrodes are in the normal state. Their densities of states and the tunnel matrix elements are independent of energy.
3. Tunnelling is treated to lowest order in $G_T$. The environment is therefore in its ground state before each event, and the mean voltage drop $RI\propto G_T$ in the leads does not enter.
4. The environment is linear and passive. $Z_t(\omega)$ is the impedance seen from the tunnel element, with the junction capacitance included and the source replaced by a short circuit. $\mathrm{Re}\,Z_t$ is bounded and continuous, and its integral over frequency is finite.

## (a) The environment as a set of oscillators [5 marks]

By Thévenin's theorem the tunnel element sees a voltage $V$ in series with $Z_t$. Represent $Z_t$ by a series chain of parallel $L_nC_n$ circuits with frequencies $\omega_n=1/\sqrt{L_nC_n}$.

To find the real part of the impedance of one circuit, add a small parallel conductance $\gamma C_n$. Its admittance is then $C_n[\gamma+i(\omega^2-\omega_n^2)/\omega]$, so

$$\mathrm{Re}\,Z_n(\omega)=\frac{1}{C_n}\,\frac{\gamma}{\gamma^2+y^2},\qquad y=\omega-\frac{\omega_n^2}{\omega}.$$

As $\omega$ runs from $0$ to $\infty$, $y$ runs from $-\infty$ to $\infty$. From $\omega=\tfrac12\left(y+\sqrt{y^2+4\omega_n^2}\right)$ we get

$$d\omega=\frac12\left(1+\frac{y}{\sqrt{y^2+4\omega_n^2}}\right)dy .$$

The second term is odd in $y$ and drops out against the even integrand. Hence

$$\int_0^\infty \mathrm{Re}\,Z_n\,d\omega=\frac{1}{2C_n}\int_{-\infty}^{\infty}\frac{\gamma\,dy}{\gamma^2+y^2}=\frac{\pi}{2C_n}.$$

For $\gamma\to0$ this area is concentrated at $\omega_n$. Thus, for $\omega>0$,

$$\mathrm{Re}\,Z_t(\omega)=\sum_n\frac{\pi}{2C_n}\,\delta(\omega-\omega_n).$$

A continuous $\mathrm{Re}\,Z_t$ is obtained from equally spaced modes $\omega_n=n\,\Delta\omega$, $n=1,2,\dots$, with

$$\frac1{C_n}=\frac2\pi\,\mathrm{Re}\,Z_t(\omega_n)\,\Delta\omega, \tag{1}$$

in the limit $\Delta\omega\to0$.

## (b) Energy given to the environment by one electron [5 marks]

Each circuit has the Hamiltonian $Q_n^2/2C_n+\Phi_n^2/2L_n$ with $[\Phi_n,Q_n]=i\hbar$. An electron that tunnels sends the charge $e$ through the whole chain, so every $Q_n$ is shifted by $e$. The operator that does this is

$$e^{i\varphi},\qquad \varphi=\frac e\hbar\sum_n\Phi_n ,$$

because $Q_n=-i\hbar\,\partial/\partial\Phi_n$ gives $Q_ne^{i\varphi}=e^{i\varphi}(Q_n+e)$.

With $\Phi_n=\sqrt{\hbar/2C_n\omega_n}\,(a_n+a_n^\dagger)$, the part of $\varphi$ that belongs to mode $n$ is $\sqrt{\rho_n}\,(a_n+a_n^\dagger)$, where

$$\rho_n=\frac{e^2}{\hbar^2}\,\frac{\hbar}{2C_n\omega_n}=\frac{e^2}{2\hbar C_n\omega_n}. \tag{2}$$

The commutator $[a_n,a_n^\dagger]=1$ is a number, so the Baker–Campbell–Hausdorff formula gives

$$e^{i\sqrt{\rho_n}(a_n+a_n^\dagger)}=e^{-\rho_n/2}\,e^{i\sqrt{\rho_n}a_n^\dagger}\,e^{i\sqrt{\rho_n}a_n}.$$

Acting on the ground state, the last factor gives 1. The probability of finding $m$ quanta in mode $n$ after the event is therefore

$$p_n(m)=\left|\langle m|e^{i\sqrt{\rho_n}(a_n+a_n^\dagger)}|0\rangle\right|^2=e^{-\rho_n}\frac{\rho_n^m}{m!}. \tag{3}$$

This is a Poisson distribution of mean $\rho_n$, independent for each mode. Let $P(E)$ be the resulting probability density of the total energy $E=\sum_n m_n\hbar\omega_n$. It vanishes for $E<0$ and is normalised to 1.

Inserting (1) in (2) and using $e^2/\pi\hbar=2/R_K$ gives

$$\rho_n=\frac{2\,\mathrm{Re}\,Z_t(\omega_n)}{R_K}\,\frac{\Delta\omega}{\omega_n}. \tag{4}$$

## (c) Current and differential conductance [5 marks]

The tunnel Hamiltonian is $\sum_{lr}t_{lr}\,c_r^\dagger c_l\,e^{i\varphi}+\text{h.c.}$ An electron tunnelling in the favourable direction receives the energy $eV$ from the source. It leaves a hole at energy $x\ge0$ below one Fermi level and appears at energy $y\ge0$ above the other. By premise 2 the sum over states becomes $\sum_{lr}|t_{lr}|^2\to M\int_0^\infty dx\int_0^\infty dy$ with a constant $M$. Fermi's golden rule gives the rate

$$\Gamma=\frac{2\pi M}{\hbar}\int_0^\infty dx\int_0^\infty dy\,P(eV-x-y).$$

At fixed $E=eV-x-y$, the sum $x+y=eV-E$ is fixed and $x$ ranges over an interval of length $eV-E$. Therefore

$$\Gamma=\frac{2\pi M}{\hbar}\int_0^{eV}dE\,(eV-E)\,P(E).$$

In the opposite direction the energies would have to satisfy $x+y+E=-eV<0$. This is impossible for non-negative $x,y,E$, so that rate is zero.

Without an environment $P(E)=\delta(E)$ and $I=e\Gamma=(2\pi e^2M/\hbar)V$. This identifies $G_T=2\pi e^2M/\hbar$, and

$$I(V)=\frac{G_T}{e}\int_0^{eV}dE\,(eV-E)\,P(E). \tag{5}$$

On differentiation the boundary term vanishes, since the factor $eV-E$ is zero at the upper limit. The result is

$$\frac{G(V)}{G_T}=\int_0^{eV}P(E)\,dE, \tag{6}$$

where weights at both limits are included (right-hand derivative). The relative conductance is the probability that the environment takes up no more than $eV$.

## (d) Expansion in the impedance [6 marks]

Choose $\Delta\omega$ so that $eV=N\hbar\Delta\omega$ with integer $N$, and divide the modes into low ones ($n\le N$) and high ones ($n>N$). A single quantum in a high mode already exceeds $eV$, so all high modes must stay empty. By (3) this has the probability $e^{-S}$ with $S=\sum_{n>N}\rho_n$. With $X$ the energy in the low modes, (6) becomes

$$\frac{G}{G_T}=e^{-S}\left[1-\mathrm{Prob}(X>eV)\right]. \tag{7}$$

For $\Delta\omega\to0$, equation (4) turns $S$ into an integral:

$$S=2\int_{eV/\hbar}^{\infty}\frac{d\omega}{\omega}\,\frac{\mathrm{Re}\,Z_t(\omega)}{R_K}. \tag{8}$$

It remains to show that $\mathrm{Prob}(X>eV)$ is of second order. This needs a proof, because the sum of all $\rho_n$ diverges logarithmically at low frequency when $\mathrm{Re}\,Z_t(0)\neq0$.

Let $g$ be the largest value of $\mathrm{Re}\,Z_t/R_K$. Then (4) gives $\hbar\omega_n\rho_n\le2g\,\hbar\Delta\omega$, and summing over the $N$ low modes gives

$$\langle X\rangle=\sum_{n\le N}\hbar\omega_n\rho_n\le 2g\,eV. \tag{9}$$

From $m\,p_n(m)=\rho_n\,p_n(m-1)$ it follows for any bounded function $f$ that $\langle m_nf(m_n)\rangle=\rho_n\langle f(m_n+1)\rangle$. Apply this to each term of $X=\sum_{n\le N} m_n\hbar\omega_n$, with $f$ the indicator of $X>eV$:

$$eV\,\mathrm{Prob}(X>eV)\le\langle X\,\theta(X-eV)\rangle=\sum_{n\le N}\hbar\omega_n\rho_n\,\mathrm{Prob}(X>eV-\hbar\omega_n).$$

The first step holds because $X>eV$ wherever the step function $\theta$ is non-zero. On the right, replace $\hbar\omega_n\rho_n$ by its bound and set $j=N-n$:

$$eV\,\mathrm{Prob}(X>eV)\le2g\sum_{j=0}^{N-1}\hbar\Delta\omega\,\mathrm{Prob}(X>j\hbar\Delta\omega)=2g\int_0^{eV}d\epsilon\,\mathrm{Prob}(X>\epsilon).$$

The sum equals the integral because $X$ is a multiple of $\hbar\Delta\omega$, which makes the integrand constant on each step. Since $\int_0^\infty d\epsilon\,\mathrm{Prob}(X>\epsilon)=\langle X\rangle$, equation (9) yields

$$0\le\mathrm{Prob}(X>eV)\le4g^2. \tag{10}$$

This bound does not depend on $\Delta\omega$, so it survives the limit $\Delta\omega\to0$. With $0\le e^{-S}-1+S\le S^2/2$ for $S\ge0$, equations (7) and (10) give

$$-4g^2\le\frac{\delta G}{G_T}+S\le\frac{S^2}{2}. \tag{11}$$

At fixed $V>0$ both bounds are of second order in $\mathrm{Re}\,Z_t/R_K$. The first-order result is therefore

$$\boxed{\frac{\delta G(V)}{G_T}=-2\int_{eV/\hbar}^{\infty}\frac{d\omega}{\omega}\,\frac{\mathrm{Re}\,Z_t(\omega)}{R_K}} \tag{12}$$

Modes with $\hbar\omega<eV$ cancel at this order: what they remove from the elastic channel returns as tunnelling with emission of one quantum. Modes with $\hbar\omega>eV$ cannot be excited, and their share of the conductance is lost.

## (e) The $RC$ environment [4 marks]

Seen from the tunnel element, with the source shorted, $R$ and $C$ are in parallel:

$$Z_t=\frac{1}{i\omega C+1/R}=\frac{R}{1+i\omega RC},\qquad \mathrm{Re}\,Z_t=\frac{R}{1+(\omega RC)^2}.$$

This is bounded by $R$ and integrable, as premise 4 requires, and $g=R/R_K$. Put $u=\omega RC$ and $v=eVRC/\hbar$. Partial fractions give

$$\int_v^\infty\frac{du}{u(1+u^2)}=\int_v^\infty\left(\frac1u-\frac{u}{1+u^2}\right)du=\left[\ln\frac{u}{\sqrt{1+u^2}}\right]_v^\infty=\frac12\ln\left(1+\frac1{v^2}\right).$$

The factor 2 in (12) cancels the factor $\tfrac12$, so

$$\boxed{\frac{\delta G(V)}{G_T}=-\frac{R}{R_K}\ln\left[1+\left(\frac{\hbar}{eVRC}\right)^2\right]} \tag{13}$$

## (f) Check by the charging energy [3 marks]

The mean energy left in the environment follows from (2), (1) and the $RC$ impedance:

$$\langle E\rangle=\sum_n\hbar\omega_n\rho_n=\sum_n\frac{e^2}{2C_n}=\frac{e^2}{\pi}\int_0^\infty\frac{R\,d\omega}{1+(\omega RC)^2}=\frac{e^2}{2C}.$$

Because this mean is finite, (5) gives $I-G_TV\to-G_T\langle E\rangle/e=-G_Te/2C$ for $V\to\infty$. The offset is linear in $\mathrm{Re}\,Z_t$, so the first-order formula has to reproduce it.

Let $V_0=\hbar/eRC$. Integrate (13) from $V=0$, where $I=0$, and integrate by parts; the boundary terms vanish:

$$\int_0^\infty\frac{\delta G}{G_T}\,dV=-\frac{R}{R_K}\int_0^\infty\frac{2V_0^2}{V^2+V_0^2}\,dV=-\frac{R}{R_K}\,\pi V_0=-\frac{e}{2C}.$$

The two offsets agree, which confirms the sign and the prefactor of (13).

## (g) Numerical illustration [2 marks]

Take a model junction with aluminium electrodes in the normal state, with $C=$ 1 fF, leads of $R=$ 100 Ω and a bias $V=$ 0.1 mV at zero temperature.

| Quantity | Value |
|---|---|
| $R_K=h/e^2$ | 25.81 kΩ |
| $g=R/R_K$ | 0.00387 |
| $RC$ | 0.100 ps |
| $V_0=\hbar/eRC$ | 6.58 mV |
| $V_0/V$ | 65.8 |
| $\ln[1+(V_0/V)^2]$ | 8.37 |

Equation (13) gives

$\delta G/G_T=$ −3.24 %.

By (11), the value of $\delta G/G_T$ to all orders in the impedance, under the same premises, lies between −3.250 % and −3.192 %.